# Chemical potential of a two-dimensional electron gas at room temperature

## Problem

A gate draws $n=1\times10^{13}$ electrons per square centimetre into a semiconductor one layer thick. The electrons occupy a parabolic conduction band of mass $m=0.5\,m_e$, where $m_e$ is the free-electron mass. The band is fourfold degenerate: there are two spins and two equivalent valleys. Find the chemical potential $\mu$ at $T=300$ K, measured from the band edge. Is the gas degenerate, dilute or neither?

Energies are given in meV or eV and densities in cm$^{-2}$, the natural units for a transistor channel. The degeneracy $g=4$ already contains spin, so no further factor of two appears. The electrons are taken as non-interacting and in equilibrium, the sample as large, and the top of the band as many $kT$ above $\mu$. The letter $k$ in $kT$ is Boltzmann's constant; a wave number is written $q$.

## First estimate by scaling

Two energies compete: the one needed to stack the electrons into the band at zero temperature, and the thermal energy $kT$. The first follows from counting states.

In a periodic square of area $A$, each allowed wave vector occupies an area $(2\pi)^2/A$ of the wave-vector plane. States with energy below $E$ satisfy $\hbar^2q^2/(2m)<E$. They fill a disc of area $\pi q^2=2\pi mE/\hbar^2$. With $g$ states at each wave vector, their number per unit area of sample is

$$
\frac{g}{(2\pi)^2}\,\frac{2\pi mE}{\hbar^2}=\frac{gm}{2\pi\hbar^2}\,E .
$$

The derivative with respect to $E$ is the density of states,

$$
D=\frac{gm}{2\pi\hbar^2},
$$

which does not depend on energy. Here $gm=2m_e$, so $D=m_e/(\pi\hbar^2)$. In SI units,

$$
D=\frac{9.109\times10^{-31}}{\pi\,(1.0546\times10^{-34})^2}
=2.607\times10^{37}\ \mathrm{J^{-1}\,m^{-2}} .
$$

Multiplying by $1.602\times10^{-19}$ J/eV and by $10^{-4}$ m$^2$/cm$^2$ gives $D=4.177\times10^{14}$ eV$^{-1}$ cm$^{-2}$.

At zero temperature the electrons fill the band up to

$$
\frac{n}{D}=\frac{1\times10^{13}}{4.177\times10^{14}}\ \mathrm{eV}=23.94\ \mathrm{meV}.
$$

The thermal energy is $kT=25.85$ meV. Define the effective density of states $N=D\,kT=1.080\times10^{13}$ cm$^{-2}$ and the ratio

$$
x=\frac{n}{N}=\frac{n/D}{kT}=0.926 .
$$

Since $n/D$ and $kT$ are the only energies in the problem, $\mu/kT$ can depend only on $x$. With $x$ close to one, $\mu$ should lie within about $kT$ of the band edge, but this does not settle its sign. Two inequalities narrow the range.

**A lower bound.** The Fermi occupation

$$
f(E)=\frac{1}{e^{(E-\mu)/kT}+1}
$$

is smaller than the Boltzmann factor $e^{-(E-\mu)/kT}$, because its denominator has an extra one. Therefore

$$
n=D\int_0^\infty f\,dE< D\int_0^\infty e^{-(E-\mu)/kT}\,dE=N e^{\mu/kT},
$$

and $\mu>kT\ln x=-1.99$ meV.

**An upper bound.** Suppose $\mu>0$. Heat empties some states below $\mu$ and fills some above it. The Fermi function obeys $1-f(\mu-\epsilon)=f(\mu+\epsilon)$, so the empty states below number

$$
D\int_0^\mu[1-f(E)]\,dE=D\int_\mu^{2\mu}f(E)\,dE .
$$

This is less than the number of electrons above $\mu$, for which the integral runs to infinity. The total $n$ therefore exceeds $D\mu$, and $\mu<n/D=23.94$ meV. If $\mu\le0$, the same bound holds trivially.

The chemical potential thus lies between $-2$ and $24$ meV. With $x$ near one there is no reason to prefer either end, so a reasonable first estimate is the midpoint, $11$ meV, uncertain by $13$ meV either way. The positive sign is likely but not yet established.

## Exact solution

### Integrating and inverting

The integral to be inverted is

$$
n=D\int_0^\infty\frac{dE}{e^{(E-\mu)/kT}+1}.
$$

Since $D$ is constant, it can be done in closed form. Multiply the numerator and denominator of $f$ by $e^{(\mu-E)/kT}$:

$$
f(E)=\frac{e^{(\mu-E)/kT}}{1+e^{(\mu-E)/kT}} .
$$

The numerator is, up to a factor, the derivative of the denominator. Indeed,

$$
\frac{d}{dE}\left[-kT\ln\!\left(1+e^{(\mu-E)/kT}\right)\right]
=-kT\,\frac{-\frac{1}{kT}\,e^{(\mu-E)/kT}}{1+e^{(\mu-E)/kT}}=f(E).
$$

The bracket vanishes as $E\to\infty$ and equals $-kT\ln(1+e^{\mu/kT})$ at $E=0$. Subtracting the lower limit changes the sign, so

$$
n=N\ln\!\left(1+e^{\mu/kT}\right).
$$

Divide by $N$, exponentiate and subtract one:

$$
e^x=1+e^{\mu/kT},\qquad e^{\mu/kT}=e^x-1 .
$$

For any positive density $e^x-1>0$, so the logarithm exists and

$$
\boxed{\;\mu=kT\ln\!\left(e^{n/N}-1\right)\;}
$$

The solution is unique because $n$ rises steadily with $\mu$.

### Numbers

With $x=0.9260$,

$$
e^x-1=1.5244,\qquad \frac{\mu}{kT}=\ln1.5244=0.4216,
$$

$$
\mu=0.4216\times25.852\ \mathrm{meV}=10.90\ \mathrm{meV}.
$$

The chemical potential lies about 11 meV above the band edge, or $4.0\times10^{-4}$ hartree. Putting it back, $\ln(1+1.5244)=0.9260$, and multiplication by $N$ returns $1\times10^{13}$ cm$^{-2}$.

That substitution checks the algebra but not the density of states. A separate test adds the Fermi occupations of the individual wave vectors of a periodic square 100 nm on a side, with four states at each, and divides by the area. At this $\mu$ the sum gives $1.000000\times10^{13}$ cm$^{-2}$, which confirms the counting as well as the integral.

The degeneracy must be counted with care. With the other inputs fixed, $g=2$ would give $43.5$ meV, and $g=8$, which results from multiplying by spin a second time, would give $-13.7$ meV. The second error even changes the sign.

### Where the sign changes

The chemical potential is at the band edge when $e^x-1=1$, that is, when $x=\ln2$. At 300 K this happens at

$$
n=N\ln2=7.49\times10^{12}\ \mathrm{cm^{-2}} .
$$

The given density is larger, so $\mu$ is positive. If the density is held fixed and the temperature varied instead, the condition $n/(D\,kT_0)=\ln2$ gives

$$
T_0=\frac{n}{D\,k\ln2}=401\ \mathrm{K}.
$$

Heating at fixed density lowers $\mu$. To show this, use the occupation of the band edge,

$$
f_0=f(0)=\frac{e^{\mu/kT}}{1+e^{\mu/kT}}=\frac{e^x-1}{e^x}=1-e^{-x}.
$$

Since $e^x-1=e^xf_0$, the solution can be written $\mu=kT(x+\ln f_0)$. The product $kT\,x=n/D$ is independent of temperature, so

$$
\mu=\frac nD+kT\ln f_0 .
$$

As $T$ rises, $x$ falls and so does $f_0$. The logarithm is negative and becomes more negative, while its prefactor grows. The second term therefore falls steadily. Physically, heat spreads the electrons to higher energies, and $\mu$ must drop to keep their number fixed. At 400 K it is only $0.1$ meV above the edge.

### Sensitivity to density

Differentiate the solution at fixed temperature, with $dx/dn=1/N$:

$$
\frac{d\mu}{dn}=\frac{kT}{N}\,\frac{e^x}{e^x-1}=\frac{1}{D f_0}.
$$

Here $f_0=0.604$, and the slope is $3.96$ meV per $10^{12}$ cm$^{-2}$. A ten per cent error in the density thus shifts $\mu$ by about 4 meV, more than a third of its value. The shift is better compared with $kT$, of which it is 15 per cent, because the zero of $\mu$ is a matter of convention and occupations depend on energy differences divided by $kT$.

## Comparison of the two

The midpoint estimate, 11 meV, agrees with the exact result far better than its uncertainty of 13 meV promised. To see why, write

$$
e^x-1=e^{x/2}\left(e^{x/2}-e^{-x/2}\right)=2e^{x/2}\sinh\frac x2 .
$$

For small $x$, $2\sinh(x/2)=x\,(1+x^2/24+\dots)$. Taking the logarithm,

$$
\frac{\mu}{kT}=\ln x+\frac x2+\frac{x^2}{24}+\dots
$$

The midpoint of the two bounds is $\tfrac12(\ln x+x)$ in the same units. Exact minus midpoint is therefore

$$
\frac12\ln x+\frac{x^2}{24}+\dots\approx-0.038+0.036 ,
$$

a few thousandths of $kT$. Both terms are small because $x$ is near one, and they happen to have opposite signs. The close agreement is an accident of this density, not a property of the midpoint: for $x\ll1$ the term $\tfrac12\ln x$ becomes large and the midpoint fails.

The two bounds are themselves the limiting forms of the solution. In the dilute limit, $x\ll1$, the series gives the Boltzmann result $kT\ln x$ with the leading correction $kT\,x/2$. The correction is positive because the exclusion principle pushes electrons to higher energies. In the degenerate limit, $x\gg1$,

$$
\frac{\mu}{kT}=x+\ln(1-e^{-x})\approx x-e^{-x}.
$$

The correction is exponentially small. The reason is the symmetry used for the upper bound: with a constant density of states, the electrons lifted above $\mu$ and the empty states left below it balance, except for the tail that is cut off at the band edge.

In the present case the Boltzmann formula is 12.9 meV too low and the zero-temperature formula 13.0 meV too high, each error being half of $kT$. The gas is neither dilute nor degenerate. A band-edge occupation of 0.60 says the same: it is too large for Boltzmann statistics and too small for a filled Fermi disc.

## What a real channel changes

The parameters are rough typical values for an n-type monolayer MoS$_2$ channel on SiO$_2$, with the density towards the strongly gated end. The corrections below are taken one at a time, with the total density held at $1\times10^{13}$ cm$^{-2}$ and the temperature at 300 K. Their inputs are rough too, so the results show sizes and directions.

**Mass.** A mass of $0.45\,m_e$ gives $15.2$ meV, and $0.55\,m_e$ gives $7.2$ meV. A lighter band has fewer states per unit energy and must be filled higher. Ten per cent in the mass therefore matters as much as ten per cent in the density. Calculated and measured masses for this material spread more widely than that, roughly from $0.35$ to $0.7\,m_e$. Over that range $\mu$ runs from $26$ meV down to $-1.7$ meV, and it crosses the band edge at $0.67\,m_e$.

**Spin splitting.** Spin–orbit coupling separates the conduction band in each valley into two branches. Half of the states then start at an energy $\Delta$ above the lower edge:

$$
n=\frac N2\left[\ln\!\left(1+e^{\mu/kT}\right)+\ln\!\left(1+e^{(\mu-\Delta)/kT}\right)\right].
$$

For $\Delta=3$ meV, $\mu$ is $12.4$ meV above the lower edge. The rise is close to $\Delta/2$, as expected when $\Delta\ll kT$: to first order in $\Delta$, only the mean edge of the two branches matters. A larger splitting of 15 meV would give $18.0$ meV.

**Nonparabolicity.** A band that rises less steeply than a parabola away from its edge can be described by $E(1+E/G)=\hbar^2q^2/(2m)$, with $G$ an energy that depends on the band model and is taken here, as a rough choice, equal to the band gap. The number of states below $E$ is still proportional to $q^2$, hence to $E+E^2/G$, and the density of states becomes $D(1+2E/G)$. With $G=1.8$ eV the extra states lower $\mu$ to $9.5$ meV.

**Side valleys.** Six further valleys lie higher in the band. Their energy contours are ellipses with semi-axes $\sqrt{2m_xE}/\hbar$ and $\sqrt{2m_yE}/\hbar$, which enclose an area $2\pi\sqrt{m_xm_y}\,E/\hbar^2$. The mass in $D$ is thus replaced by $\sqrt{m_xm_y}$, which is $0.81\,m_e$ for $m_x=0.6\,m_e$ and $m_y=1.1\,m_e$. One spin branch is counted in each valley. If the valleys lie 200 meV above the main edge, they hold 0.2 per cent of the electrons and $\mu$ is $10.8$ meV. If they lie only 100 meV above it, they hold 7 per cent and $\mu$ falls to $7.9$ meV. At 50 meV they would hold about a third of the electrons and $\mu$ would be $-3$ meV. This offset has to be known before the side valleys are dismissed.

**Interactions.** Exchange between electrons of the same spin and valley lowers their energies by

$$
\Sigma(\mathbf q)=-\int\frac{d^2q'}{(2\pi)^2}\,V(|\mathbf q-\mathbf q'|)\,f(q'),\qquad
V(p)=\frac{e^2}{2\varepsilon_0\kappa\,(p+q_s)} .
$$

Here $f(q')$ is the occupation at wave number $q'$, and $\kappa=2.45$ is the mean relative permittivity of air and oxide. The screening wave number in the Thomas–Fermi approximation is $q_s=e^2Df_0/(2\varepsilon_0\kappa)=9.3$ nm$^{-1}$. The thermal wave number, from $\hbar^2q^2/(2m)=kT$, is about $0.6$ nm$^{-1}$, so $V$ is nearly constant over the occupied states, with the value $1/(Df_0)$. Each of the four species has density $n/4$, which gives

$$
\Sigma\approx-\frac{n}{4Df_0}=-\frac{23.94\ \mathrm{meV}}{4\times0.604}=-9.9\ \mathrm{meV}.
$$

The full integral at the band edge gives $-9.3$ meV. Because the shift is nearly the same for all occupied states, it moves the band almost rigidly: measured from the shifted edge, $\mu$ is $11.2$ meV, close to the non-interacting value. Its position relative to the edge of the empty band cannot be read from this estimate, because screening also brings a Coulomb-hole term, the attraction of each electron to the charge it pushes aside, which is left out here and lowers the energies much further. Within this screened estimate, the answer to the problem is therefore best read as a distance from the edge of the band as it stands when occupied. Without screening by the electrons, the exchange shift would vary strongly with wave number and the band would not move rigidly.

The $-9$ meV is therefore not the full interaction shift. For comparison, first-order exchange without screening by the electrons, but with $\kappa p$ replaced by $\kappa p+r_0p^2$ and $r_0=4$ nm to describe the polarizability of the layer, lowers $\mu$ by roughly 0.1 eV. In that case the shift runs from about $-150$ meV at the edge to $-50$ meV at $q=1$ nm$^{-1}$, and $\mu$ would lie some 60 meV above the shifted edge, so the rigid shift depends on the screening. The screened estimate also leaves out that polarizability, and its occupations were not updated after the shift. The ratio of $1/\sqrt{\pi n}$, the radius of a disc that holds one electron on average, to the effective Bohr radius $4\pi\varepsilon_0\kappa\hbar^2/(me^2)$ is $r_s=6.9$, so the Coulomb energy is not a small perturbation.

**Charge and field.** If the gate on one side supplies all of the field, Gauss's law requires an oxide field $en/(\varepsilon_0\varepsilon_r)=4.6$ MV/cm for $\varepsilon_r=3.9$. This is roughly half of a breakdown field of about 10 MV/cm, so the density is high but attainable. In a device some of the induced charge may sit in traps, whereas $n$ here counts mobile electrons. If a tenth of the charge were trapped, the slope found above would put $\mu$ about 4 meV lower.

With a mass of $0.5\,m_e$, then, the parabolic model places the chemical potential a fraction of $kT$ above the edge of the occupied band. A ten per cent change of mass or density, a 3 meV splitting, the nonparabolicity, or side valleys 100 meV or more up, each taken alone, moves it by up to about 4 meV. Corrections of the same sign can add up to more, and the real mass, splitting and offset are not known that closely: a mass above $0.67\,m_e$ or an offset near 50 meV puts $\mu$ below the edge. What survives these changes is that $\mu$ stays within about $kT$ of the edge, not its sign. The second decimal of $10.90$ meV belongs to the model with its stated inputs, not to a real channel. Most of the values used are collected in the numerical output below.

## Table of computed values

```
Electron density n: 1.000e+13 cm^-2
Mass: 0.5 electron masses
Total degeneracy g: 4
Temperature: 300.0 K
Thermal energy kT: 25.852 meV
Density of states D: 4.1773e+14 eV^-1 cm^-2
Effective density N: 1.0799e+13 cm^-2
Ratio x = n/N: 0.9260
exp(x) - 1: 1.5244
mu/kT: 0.4216
Chemical potential, closed formula: 10.899 meV
Chemical potential, numerical inversion: 10.899 meV
Chemical potential, converted: 4.0053e-04 hartree
Box side for state sum: 100.0 nm
Density from box sum: 1.000000e+13 cm^-2
Boltzmann estimate of mu: -1.99 meV
Zero-temperature estimate of mu: 23.94 meV
Density at which mu = 0, 300 K: 7.485e+12 cm^-2
Temperature at which mu = 0: 400.8 K
mu at 400 K: 0.09 meV
Band-edge occupation f0: 0.6039
Slope dmu/dn: 3.964 meV per 1e12 cm^-2
mu if g were 2: 43.46 meV
mu if g were 8: -13.69 meV
mu for mass 0.45: 15.17 meV
mu for mass 0.55: 7.19 meV
Spin splitting, rough input: 3.0 meV
mu from lower edge with splitting: 12.38 meV
Gap for nonparabolicity, rough input: 1.8 eV
mu with nonparabolicity: 9.51 meV
Side-valley masses, rough input: 0.6, 1.1 electron masses
Side-valley density-of-states mass: 0.812 electron masses
mu with side valleys 200 meV up: 10.83 meV
  share of electrons in side valleys: 0.17 %
mu with side valleys 100 meV up: 7.91 meV
  share of electrons in side valleys: 7.36 %
Oxide relative permittivity, rough input: 3.9
Mean permittivity of surroundings: 2.45
Screening wave number: 9.32 nm^-1
Interaction parameter r_s: 6.88
Exchange shift of band edge: -9.33 meV
mu from shifted edge with exchange: 11.15 meV
Oxide field: 4.64 MV/cm
Oxide breakdown field, rough input: 10.0 MV/cm
```
